## Thermal branching ratio of a $^4T_1$ term: three-state model

**Premises.** Model of Co$^{2+}$ ($3d^7$, $n_h=3$ holes) diluted in MgO:

- The site is a regular octahedron, and the ground term is $^4T_1$ of pure $^4F$ parentage (weak-field limit).
- Spin-orbit coupling $H=\zeta\sum_i \mathbf l_i\cdot\mathbf s_i$ acts to first order, within this term. Angular momenta are in units of $\hbar$. Assumed: $\zeta=65$ meV.
- $B=I(L_3)/[I(L_3)+I(L_2)]$ is formed from polarisation-averaged $2p\to3d$ dipole strengths, with one radial integral and no mixing of the $2p_{3/2}$ and $2p_{1/2}$ edges.

**Effective Hamiltonian.** At $M_S=3/2$ the five spin-up electrons have $\sum l_z=0$, and the two spin-down electrons carry $L_z$. So $\sum l_zs_z=-L_z/2=-\tfrac13L_zS_z$, and by the Wigner–Eckart theorem $\sum\mathbf l_i\cdot\mathbf s_i=-\tfrac13\mathbf L\cdot\mathbf S$ within $^4F$.

The $T_1$ orbitals, in kets $|M_L\rangle$ of $L=3$ along a cubic axis, are

$$|\tilde{\pm1}\rangle=\sqrt{\tfrac58}\,|{\mp3}\rangle+\sqrt{\tfrac38}\,|{\pm1}\rangle,\qquad |\tilde0\rangle=-|0\rangle .$$

Within them $\mathbf L=-\tfrac32\mathbf l$ with fictitious $l=1$. Hence

$$K\equiv\sum_i\mathbf l_i\cdot\mathbf s_i=\tfrac12\,\mathbf l\cdot\mathbf S,\qquad H=\tfrac{\zeta}{2}\,\mathbf l\cdot\mathbf S .$$

**Smallest block.** Three distinct levels need at least three states. The block $m_l+m_S=\tfrac12$, in the basis $|1,-\tfrac12\rangle,|0,\tfrac12\rangle,|{-1},\tfrac32\rangle$, has just three:

$$K=\frac12\begin{pmatrix}-\tfrac12&\sqrt2&0\\ \sqrt2&0&\tfrac{\sqrt6}{2}\\ 0&\tfrac{\sqrt6}{2}&-\tfrac32\end{pmatrix},\qquad \det(y-K)=(y+\tfrac54)(y+\tfrac12)(y-\tfrac34).$$

Each root belongs to one $J$ and has degeneracy $2J+1$:

| $J$ | $g$ | $\langle K\rangle$ | energy above ground | in meV |
|---|---|---|---|---|
| 1/2 | 2 | $-5/4$ | 0 | 0 |
| 3/2 | 4 | $-1/2$ | $3\zeta/4$ | 48.8 |
| 5/2 | 6 | $+3/4$ | $2\zeta$ | 130 |

**From $K$ to $B$.** Every $d$ hole has the same total strength. A $d_{5/2}$ hole is filled from $2p_{3/2}$; a $d_{3/2}$ hole takes the fraction $1/6$ from $2p_{3/2}$. With $n_{5/2}+n_{3/2}=n_h$ and $\langle K\rangle=-n_{5/2}+\tfrac32n_{3/2}$,

$$B=\frac{n_{5/2}+n_{3/2}/6}{n_h}=\frac23-\frac{\langle K\rangle}{3n_h}.$$

**Thermal average.** With $x=\zeta/k_BT$ and $\Delta B=B-\tfrac23$,

$$\Delta B=\frac{5+4e^{-3x/4}-9e^{-2x}}{36\,(1+2e^{-3x/4}+3e^{-2x})}.$$

| $T$ (K) | $J=1/2$ population | $\Delta B$ | $B$ |
|---|---|---|---|
| 100 | 0.993 | 0.1383 | 0.8050 |
| 300 | 0.756 | 0.1165 | 0.7831 |
| 1000 | 0.357 | 0.0524 | 0.7191 |

Limits: $\Delta B\to5/36=0.1389$ for $T\to0$, and $\Delta B\to5x/72\to0$ for $k_BT\gg\zeta$, with the population still confined to $^4T_1$.

**General statement.** For a $T$ term with $K=a\,\mathbf l\cdot\mathbf S$ and $S\ge\tfrac12$, the values $\kappa_J=-a(S+1),\,-a,\,aS$ have degeneracies $2S-1,\,2S+1,\,2S+3$. Under the same premises for $B$,

$$\Delta B=\frac{1}{3n_h}\frac{d\ln Z}{dx},\qquad Z=\sum_J g_Je^{-x\kappa_J}.$$

- $d\Delta B/dx=\mathrm{Var}(K)/3n_h\ge0$, so for $\zeta>0$ heating cannot raise $\Delta B$.
- $\sum_Jg_J\kappa_J=0$, so $\Delta B\to0$ at high $T$.
- The leading high-$T$ term is $2a^2S(S+1)x/9n_h$.

Setting $a=\tfrac12$, $S=\tfrac32$, $n_h=3$ returns the model's levels, its $\Delta B(x)$ and the slope $5/72$.